Why the V1 Line Can Have a Weak Linear Stark Shift

**Question.** The silicon vacancy in silicon carbide has no inversion centre, so an electric field may shift its V1 optical line in proportion to the field. Why can this linear shift nevertheless be weak, and what do the charge densities of the ground and excited states say about it?

**Answer.** Missing inversion symmetry permits a linear shift but does not set its size. The size is set by how far the centre of the electronic charge moves when the photon is absorbed. I first show that four rigid carbon bonds would give a large displacement, and then how lattice motion can bring the two charge centres close together. This mechanism has a condition: the excited electron must couple mainly to one kind of distortion. It is a possible reason for the weak shift of V1, not a proof that no other contributes.

**What the field measures**

Let c be the axis from the vacancy to the carbon atom on the symmetry axis, z the coordinate along it, and F the field, positive along +c. An electron has charge −e, so its energy in the field is +eFz. To first order in F, each level moves by the mean of this energy. With electron densities n_g and n_e in the ground and excited states, the line moves by

δE = eF ∫ z (n_e − n_g) d³r = eF Δz.

The dipole change is Δμ = −eΔz. Both states hold the same number of electrons, so Δz does not depend on the origin. Each state may be strongly polar by itself; the line feels the difference. Field-induced displacement of the ions is left out, and F is for now taken as the field at the defect.

With an inversion centre, both densities would be even and Δz would vanish. The site has the lower symmetry C3v, with a threefold axis and three mirror planes. The threefold axis forbids a transverse dipole in a non-degenerate state, but an axial one is allowed. Both V1 states carry the label 4A2, yet equal labels do not imply equal dipoles.

**Five electrons reduce to one**

The negative vacancy has five electrons in four carbon dangling orbitals, φ0 on the axial carbon and φ1, φ2, φ3 on the basal ones. I take them as orthonormal. The spin is 3/2, so in the state with M_S = 3/2 four electrons have spin up and one has spin down. The spin-up electrons fill all four orbitals and cannot hop. The spin-down electron sits on one carbon, which then holds two electrons while the others hold one each.

With on-site repulsion U and equal pair repulsion V, the interaction energy is U + 3(2V) + 3V = U + 9V, wherever that electron sits. It is a constant. What remains is one electron with hopping −t between any two sites and an extra energy η on the axial site:

H = −t Σ(i≠j) |φi⟩⟨φj| + η |φ0⟩⟨φ0|.

For η = 0 the even combination a1 has energy −3t. The three t2 combinations have energy +t, so the gap is 4t. V1 lifts the electron from a1 to the t2 combination that is symmetric about c. The companion line V1′ leads to the other two.

**Rigid bonds give a large shift**

If L is the vacancy–carbon distance, the axial carbon lies at z = L and the basal ones at z = −L/3. A state with weight w on the axial carbon has the centroid

z̄ = wL − (1 − w)L/3 = −L/3 + (4L/3)w.

The two states symmetric about c are built from φ0 and φb = (φ1 + φ2 + φ3)/√3. In this basis the diagonal energies are η and −2t, because each basal orbital hops to two others, and the coupling is −√3 t. Put s = η + 2t for the difference of the diagonal energies. The eigenvectors of a two-level problem have axial weights

w(upper) = ½[1 + s/√(s² + 12t²)], w(lower) = ½[1 − s/√(s² + 12t²)].

Their difference, multiplied by 4L/3, gives

Δz = (4L/3)(η + 2t)/√((η + 2t)² + 12t²).

At η = 0 the fraction is 2t/4t = ½, so Δz = 2L/3. With the orbitals centred on the carbons, the electron moves by two thirds of the vacancy–carbon distance, which is not a weak effect. Real lobes point into the vacancy and the other electrons respond to the excitation, so 2L/3 gives the scale of the rigid-bond displacement rather than its exact value.

Could the crystal field cancel it? This needs η = −2t. The upper symmetric level is then at (√3 − 2)t while the other t2 pair stays at t, so V1 and V1′ would be split by (3 − √3)t. For t = 0.3825 eV, which gives a gap of 1.53 eV at η = 0, the splitting would be 0.485 eV. The V1 gap at η = −2t is 2√3 t, and keeping it at 1.53 eV would make the splitting 0.56 eV. The real one is a few meV, so with equal hoppings static cancellation is ruled out. The C3v site also allows unequal hoppings, but cancellation with a splitting of a few meV would need the basal–basal hopping to be only about 1/√3 of the axial–basal one.

**Where the dipole comes from**

A different basis for the t2 states shows the origin of the displacement:

X = ½(φ0 + φ1 − φ2 − φ3)
Y = ½(φ0 − φ1 + φ2 − φ3)
Z = ½(φ0 − φ1 − φ2 + φ3)

Each puts weight ¼ on every carbon, just as a1 = ½(φ0 + φ1 + φ2 + φ3) does. An electron lifted from a1 to X therefore does not change the charge on any carbon, and its centroid stays where it was.

Real orbitals overlap, and this makes the two densities slightly different. Take equal positive lobes with overlap σ. The squared norm of the plain sum is 4(1 + 3σ) for a1 and 4(1 − σ) for X. In the density difference, the squares of the lobes and the products of lobes with equal sign in X appear with the positive factor D/4, where

D = 1/(1 − σ) − 1/(1 + 3σ) = 4σ/[(1 − σ)(1 + 3σ)].

These terms integrate to D(1 + σ). The remaining products are negative and integrate to the opposite value, because the total charge is unchanged. The rearranged charge, ½∫|n_X − n_a1| d³r, is therefore at most D(1 + σ) electrons.

For Gaussian lobes of width 0.07 nm at L = 0.205 nm, σ = 0.0033. The bound is 0.013 electrons and direct integration gives 0.011. For broader lobes of 0.12 nm, 0.24 electrons are rearranged, yet the centroid still does not move. The reason is symmetry: the density of X is unchanged by twofold rotations about three perpendicular axes, and no dipole vector survives all three.

The V1 orbital is a superposition,

v = (X + Y + Z)/√3 = (3φ0 − φ1 − φ2 − φ3)/(2√3),

with weight ¾ on the axial carbon and 1/12 on each basal one. Half an electron has moved to the axial carbon. To see how, write the position operator as

ẑ = L[(4/3)|φ0⟩⟨φ0| − 1/3].

Since φ0 has amplitude ½ in each of X, Y and Z, the diagonal elements are L(1/3 − 1/3) = 0 and the off-diagonal ones are L/3. The mean in v is (1/3) × 6 × L/3 = 2L/3. The whole static dipole is interference between X, Y and Z, and whatever weakens that interference weakens the linear Stark shift.

**How the lattice removes the interference**

Consider the tetragonal, or e, distortions of the four carbons. They preserve the three twofold rotations, under which X, Y and Z behave differently. Such a distortion therefore shifts their energies without mixing them. With two dimensionless coordinates q = (q1, q2), phonon energy ħω and coupling g, the potential energy in state k = X, Y, Z is

½ħω q² − g u_k·q,

where the unit vectors u_k lie 120° apart. Completing the square puts the minimum at q = d u_k with d = g/ħω, at a depth

E_JT = g²/(2ħω) = ½ħω d².

This is the Jahn–Teller energy. Each component has its own displaced vibrational ground state χ_k, a Gaussian proportional to exp(−|q − d u_k|²/2). Two such Gaussians a distance r apart overlap by exp(−r²/4). Here r² = 3d², so

K = exp(−3d²/4) = exp(−3E_JT/(2ħω)).

The V1 excited state is now (Xχ_X + Yχ_Y + Zχ_Z)/√3. The operator ẑ acts on the electron alone, so each off-diagonal element L/3 is multiplied by K:

Δz(V1) = 2LK/3 (η → 0).

For V1′, a state such as (Xχ_X − Yχ_Y)/√2 gives −LK/3. The charge density tells the same story. For η → 0 the axial carbon carries the weight ¼ + K/2, which runs from ¾ for a rigid lattice to ¼, the ground-state value, for strong coupling. In this limit the excited electron spends its time in three distorted configurations whose charge centres coincide with that of the ground state. A finite η shifts these centres, as shown below.

The line need not become dark. The static transition element is ⟨a1|ẑ|v⟩ = (4L/3)(½)(√3/2) = L/√3, which connects two different orbitals and does not require their centroids to differ. Its zero-phonon part is reduced by the overlap of χ_k with the undisplaced ground vibration, exp(−d²/4). The square of this overlap is the e-mode zero-phonon weight, exp(−E_JT/ħω), so K is that weight to the power 3/2. The Stark dipole thus falls faster than the zero-phonon intensity.

**The crystal field brings part of the dipole back**

The axial energy η acts through |φ0⟩⟨φ0|, whose elements among X, Y and Z are all η/4. To first order it moves the excited level of V1 by η(1 + 2K)/4 and that of V1′ by η(1 − K)/4. The ground level moves by η/4, so the V1 line itself moves by only ηK/2. The splitting is

E(V1′) − E(V1) = −3ηK/4.

A negative η puts V1 below V1′. The same lattice motion that reduces the dipole also reduces this splitting, so a splitting of a few meV can hide a much larger η.

That η also polarizes the excited state. At the minimum belonging to X, the states Y and Z lie higher by (3/2)gd = 3E_JT. With the nuclei frozen there, η mixes in each of them with amplitude −(η/4)/(3E_JT), and the centroid moves by

2 × 2 × (L/3) × (−η)/(12E_JT) = −ηL/(9E_JT).

For negative η this adds to the interference part. Mixing with a1 works the other way. Expanding the rigid-bond formula for small η gives the change Lη/(4t), which is negative.

These estimates show that the mechanism gives diminishing returns. If the splitting is held at a value δ, the first-order formulas give |η| = 4δ/(3K) and a polarization part 4δL/(27K E_JT). They show only the trend. At larger E_JT, higher orders in η supply much of the splitting, and the required |η| is smaller (0.25 eV instead of 0.53 eV at E_JT = 180 meV). The polarization part still grows once K is small, so Δz falls much more slowly than K. The a1 part also grows with |η| and has the opposite sign. With δ held at 4.4 meV, diagonalization gives Δz = 0.030, 0.026, 0.024 and 0.022 nm for E_JT = 90, 120, 150 and 180 meV. Δz reaches zero only between 240 and 300 meV, where |η| is about 0.5 eV and the cancellation comes from a1 admixture, not from lost interference.

**Numbers**

I take round parameters: L = 0.205 nm, a zero-phonon energy of 1.44 eV at η = 0, ħω = 60 meV, E_JT = 90 meV and η = −50 meV. The vertical gap is 4t = 1.44 + 0.09 = 1.53 eV.

With rigid bonds and η = 0, Δz = 2 × 0.205/3 = 0.137 nm, a dipole change of 6.56 D. With lattice motion, E_JT/ħω = 1.5 and

K = exp(−2.25) = 0.105,
2LK/3 = 0.137 nm × 0.105 = 0.0144 nm.

Diagonalizing the coupled electron–phonon problem for a very small η gives 0.0144 nm for V1 and −0.0072 nm for V1′, in agreement with the formulas.

With η = −50 meV, Δz can be split into three contributions. The first is 2LK/3. The second is what a diagonalization with the a1 level moved far away adds to it. The third is the change when the a1 level is put back:

- interference: +0.0144 nm
- polarization within t2: +0.0214 nm
- admixture of a1: −0.0055 nm

The sum is Δz = 0.0303 nm, or 1.45 D. The largest term is the polarization, not the interference that survives. The frozen-nuclei estimate for it is 0.050 × 0.205/(9 × 0.090) = 0.013 nm, which has the right order but is too small. The estimate for the a1 part, −0.205 × 0.050/1.53 = −0.0067 nm, is closer.

The V1–V1′ splitting comes out as 4.4 meV, against 4.0 meV from the first-order formula. The linear Stark slope is 7.3 GHz per MV/m, compared with 33 GHz per MV/m for rigid bonds at η = 0. The reduction is a factor of 4.5, or 4.3 against rigid bonds at the same η. Weak here means weak against rigid bonds; 1.45 D is not a small dipole change in itself.

In a field of 0.1 MV/cm, which is 0.01 V/nm, the linear shift is

eFΔz = 0.01 × 0.0303 eV = 0.303 meV.

It is positive because the electron moves toward the axial carbon, against the force of a field along +c. The part even in the field is −0.005 meV. Its sign can be read from second-order perturbation theory. The coupling between a1 and t2 pushes these levels apart and raises the line, while higher levels of the t2 manifold push V1 down. The negative sum shows that the second effect is the larger here.

The role of the coupling appears when E_JT is varied with η and the 1.44 eV energy held fixed. For E_JT = 0, 30, 60 and 90 meV, Δz is 0.129, 0.090, 0.055 and 0.030 nm. The V1–V1′ splitting is not held fixed in this series.

**When the explanation fails**

The type of distortion matters. Trigonal, or t2, distortions mix X, Y and Z and favour combinations such as v, which already carry the full static dipole along one bond direction. With the same E_JT and ħω, but coupling to trigonal modes alone and η = 0, the dipole keeps 0.68 of its rigid-bond value, against 0.105 for the e modes. If trigonal distortions dominate in the real vacancy, the weak shift needs another explanation. Dominance of the e modes is an assumption, not a result of the four-site model. If the hoppings depend only on the carbon–carbon distances and each carbon is held by the same isotropic spring, the e and t2 modes give equal Jahn–Teller energies, and the t2 modes also mix a1 with t2. Neither mixed coupling nor this a1–t2 mixing is computed here.

**Comparison with the real defect**

In 4H-SiC the V1 line lies near 1.4 eV and V1′ a few meV above it; the example is in this regime. The values of ħω, E_JT and η are choices, not measurements, so the computed slope is not a prediction for a device.

Another uncertain assumption is that the defect feels the applied field itself. For a rough static permittivity of 10, the Lorentz local-field factor (10 + 2)/3 is 4.0. Taken at full strength, it would raise the slope from 7.3 to about 29 GHz per MV/m. It would multiply the rigid-bond slope equally, so the ratio of 4.5 would remain. The model also omits the spread of the orbitals beyond the four carbons and the response of the other host electrons, either of which could change the dipole. Deciding how much each contributes in V1 requires densities computed for the full crystal, including the vibronic excited state.

Two other conditions are milder for these numbers. The field is about 3% of a rough breakdown field of 3 MV/cm. At 10 K, the population of the V1′ level relative to V1 would be 1.3% in thermal equilibrium, so the excited population is mostly in the V1 state. The computed values for the example are in the numerical output below.

Computed values

```
vacancy-carbon distance L: 0.205 nm
zero-phonon energy (at eta=0): 1.44 eV
phonon energy: 60 meV; E_JT: 90 meV
axial site energy eta: -50 meV
hopping t: 0.3825 eV; vertical gap 4t: 1.53 eV
static centroid change 2L/3: 0.1367 nm
static dipole change, magnitude: 6.56 D
eta for static cancellation: -0.765 eV
V1-V1' splitting it would imply: 0.485 eV
Gaussian lobe width: 0.07 nm; overlap: 0.00329
grid centroid, a1: 0.0000 nm
grid centroid, cubic t2: 0.0000 nm
grid centroid, static V1 orbital: 0.1367 nm
charge rearranged, a1 to cubic t2: 0.0110 e
overlap bound on that charge: 0.0131 e
charge rearranged, a1 to static V1: 0.500 e
broad lobes 0.12 nm: overlap 0.143
broad lobes, a1 to cubic t2: 0.243 e
broad lobes, cubic t2 centroid: 0.0000 nm
Huang-Rhys factor of e mode: 1.50
e-mode zero-phonon weight: 0.2231
reduction factor K: 0.1054
V1 centroid, eta->0: 0.01441 nm
V1' mean centroid, eta->0: -0.00720 nm
interference part 2LK/3: 0.01440 nm
elastic polarization part: 0.02137 nm
a1 admixture part: -0.00552 nm
ground centroid with eta: 0.00344 nm
V1 excited centroid with eta: 0.03370 nm
total centroid change: 0.03026 nm
total dipole change, magnitude: 1.453 D
static/vibronic dipole ratio: 4.52
V1-V1' splitting: 4.367 meV
linear Stark slope: 7.316 GHz per MV/m
static-model slope: 33.05 GHz per MV/m
applied field: 0.10 MV/cm
odd (linear) shift at this field: 0.3026 meV
even (quadratic) shift: -0.00465 meV
scan E_JT=0 meV: dz=0.12936 nm
scan E_JT=30 meV: dz=0.09032 nm
scan E_JT=60 meV: dz=0.05506 nm
scan E_JT=90 meV: dz=0.03026 nm
control, t2-mode reduction factor: 0.679
Lorentz factor, rough eps=10: 4.0
V1'/V1 population at 10 K: 1.26e-02
field / rough breakdown field 3 MV/cm: 0.033
```
